\section*{Why a disordered two-dimensional channel has a percolation critical density}

\section{Does screening fade as the channel empties?}

\textbf{Q.} I gate down a modulation-doped GaAs channel at 1 K. At some density it stops conducting well. I am told that screening becomes weak there. Does the screening wavenumber fall with density?

\textbf{A.} In linear theory, with the electrons' compressibility taken from an ideal gas, it hardly changes over the densities that matter here. Take an electron sheet of mean density $n$ at distance $d$ from a thin plane of positive dopants of density $n_i$. Let the permittivity $\varepsilon=\varepsilon_0\kappa$ be uniform, and let a distant gate neutralise the total charge. I use SI units, $e>0$, and electron potential energy $U$.

A charge-density wave $\rho_q$ in a plane has potential $\phi_q e^{-q|z|}$. Its normal derivative jumps by $-2q\phi_q$, which Gauss's law sets equal to $-\rho_q/\varepsilon$. So $\phi_q=\rho_q/(2\varepsilon q)$. If $c_q$ is the fluctuation of dopant density, then for $q\neq0$
\begin{equation}
U_q=\frac{e^2}{2\varepsilon q}\left(\delta n_q-c_q e^{-qd}\right).
\label{eq:coulomb}
\end{equation}
Electrons repel electrons and are attracted by dopants, hence the signs. If the potential varies slowly, the density responds as $\delta n_q=-(dn/d\mu)U_q$. Define $q_s=(e^2/2\varepsilon)\,dn/d\mu$. Substitution gives $(q+q_s)\delta n_q=q_sc_qe^{-qd}$, and therefore
\begin{equation}
\delta n_q=\frac{q_s}{q+q_s}c_qe^{-qd},\qquad
U_q=-\frac{e^2}{2\varepsilon}\frac{c_qe^{-qd}}{q+q_s}.
\label{eq:linear}
\end{equation}

For an ideal gas with constant density of states $D=m/(\pi\hbar^2)$ (two spins, one valley),
\begin{equation}
n=D\int_0^\infty\frac{dE}{1+e^{(E-\mu)/kT}}
=DkT\ln\left(1+e^{\mu/kT}\right).
\end{equation}
Differentiation gives $dn/d\mu=D\,e^{\mu/kT}/(1+e^{\mu/kT})$. Since $1+e^{\mu/kT}=e^{n/(DkT)}$,
\begin{equation}
\frac{dn}{d\mu}=D\left[1-e^{-n/(DkT)}\right].
\end{equation}
At $T=0$ this is $D$ at any positive density, so $q_s=q_{TF}=e^2D/(2\varepsilon)$ is constant.

\textbf{Q.} Then what fails?

\textbf{A.} The assumption that $\delta n$ may have any size. A place cannot lose more electrons than it has. Once it is empty, it cannot respond further.

\section{How large must the response be?}

\textbf{Q.} How much density must the sheet be able to move?

\textbf{A.} The dopant potential contains mainly wavenumbers up to about $1/d$. If $q_{TF}d\gg1$, equation~(\ref{eq:linear}) becomes perfect screening, $\delta n_q=g_q\equiv c_qe^{-qd}$. For independently placed dopants, $c$ is white noise of spectral density $n_i$. The variance of $g$ is
\begin{equation}
\sigma_n^2=n_i\int\frac{d^2q}{(2\pi)^2}e^{-2qd}
=\frac{n_i}{2\pi}\int_0^\infty q e^{-2qd}dq
=\frac{n_i}{8\pi d^2}.
\label{eq:sigma}
\end{equation}
The last integral is $1/(4d^2)$. When $n$ is well above $\sigma_n$, few places are asked for more electrons than they hold. When $n$ is comparable with $\sigma_n$, voids open.

\textbf{Q.} Could I find the threshold by asking where $n+g$ is positive?

\textbf{A.} No. With many dopants per area $d^2$, $g$ is nearly Gaussian, and $g$ and $-g$ are equally likely. In a square, either the positive region crosses from left to right or the negative region blocks it by crossing from top to bottom. At $n=0$ the two events have equal probability, one half. Linear theory thus puts the threshold at zero density. A positive threshold needs the constraint $n(\mathbf r)\ge0$.

\section{The state with puddles}

\textbf{Q.} What replaces linear response?

\textbf{A.} Minimise the classical Coulomb energy at fixed mean density with $n(\mathbf r)\ge0$. Moving a little charge between two places must not lower the energy, so
\begin{equation}
U=\mu\ \text{where } n>0,\qquad U\ge\mu\ \text{where } n=0.
\label{eq:conditions}
\end{equation}
These conditions are also sufficient. Let $n'$ be another allowed density with the same mean, and let $v$ be the Coulomb repulsion. The energy is quadratic, so
\begin{align}
E[n']-E[n]&=\int U(n'-n)+\tfrac12\iint(n'-n)v(n'-n)\nonumber\\
&\ge\int(U-\mu)(n'-n)=\int(U-\mu)n'\ge0.
\end{align}
The double integral is non-negative because $v_q=e^2/(2\varepsilon q)>0$. Subtracting $\mu$ changes nothing because the means agree, and $(U-\mu)n=0$ everywhere.

\textbf{Q.} Can I see a void open in a case solved by hand?

\textbf{A.} Take $g=A\cos kx$ and $n<A$ for the mean density, which I call $\nu$ here. Put $s^2=\nu/A$ and $\theta=kx/2$. The solution in the stripe around $x=0$ is
\begin{equation}
n(x)=2A\cos\theta\sqrt{s^2-\sin^2\theta},\qquad |\sin\theta|<s,
\label{eq:stripe}
\end{equation}
repeated with period $2\pi/k$, and zero between stripes.

To prove it, let $F(z)=n_0+2\sum_{m>0}n_me^{imkz}$, where $n_m$ are the Fourier coefficients of $n$. It is analytic for $\mathrm{Im}\,z>0$, and on the real axis $\mathrm{Re}\,F=n$. Differentiating (\ref{eq:coulomb}) turns $1/|q|$ into $i\,\mathrm{sgn}\,q$, which gives
\begin{equation}
\frac{dU}{dx}=\frac{e^2}{2\varepsilon}\left(A\sin kx-\mathrm{Im}\,F\right).
\end{equation}
Let $W(z)$ be the analytic continuation of (\ref{eq:stripe}) into the upper half plane, and write $C_z=\cos kz$. Since $\cos^2\theta=(1+C_z)/2$ and $\sin^2\theta=(1-C_z)/2$,
\begin{align}
W^2&=A^2(1+C_z)(2s^2-1+C_z)\nonumber\\
&=A^2\left[(C_z+s^2)^2-(1-s^2)^2\right].
\end{align}
The zeros of $W^2$ lie on the real axis, so $W$ is analytic above it. Far above the axis $W=A C_z+As^2+O(1/C_z)$. The choice $F=W+iA\sin kz$ removes the growing part, because $C_z+i\sin kz=e^{ikz}$, and leaves $F\to As^2=\nu$, the required mean.

On the axis $\mathrm{Re}\,F=\mathrm{Re}\,W$, which is (\ref{eq:stripe}) in the stripe and zero in the void. Also $dU/dx=-(e^2/2\varepsilon)\,\mathrm{Im}\,W$. This vanishes in the stripe. Just beyond its right edge the root, continued through the upper half plane, is $-i\sqrt{\sin^2\theta-s^2}$, so $U$ rises into the void. Both conditions (\ref{eq:conditions}) hold.

The stripes fill a fraction $(2/\pi)\arcsin\sqrt{\nu/A}$ of the area. Integrating $dU/dx$ from the edge to the middle of the void, with $t=\sin\theta$ and $dx=2\,d\theta/k$, gives its height:
\begin{align}
\Delta U&=\frac{e^2}{2\varepsilon}\frac{4A}{k}\int_s^1\sqrt{t^2-s^2}\,dt\nonumber\\
&=\frac{e^2}{2\varepsilon}\frac{2A}{k}
\left[\sqrt{1-s^2}-s^2\ln\frac{1+\sqrt{1-s^2}}{s}\right].
\end{align}
At $\nu=A$ the height is zero. As $\nu\to0$ it becomes $(e^2/2\varepsilon)(2A/k)$, the full swing of the unscreened potential. Screening is lost through depletion, with no change in $q_{TF}$.

\section{The percolation threshold}

\textbf{Q.} How does this give a critical density for random dopants?

\textbf{A.} The correlation function of $g$ is $n_i\int d^2q\,e^{-2qd+i\mathbf q\cdot\mathbf r}/(2\pi)^2$. Setting $\mathbf q=\mathbf p/d$ shows that it is $n_i/d^2$ times a function of $r/d$. For $n_id^2\gg1$ the field is nearly Gaussian, so this function fixes its statistics. Measure lengths in $d$ and densities in $\sqrt{n_i}/d$. The energy then acquires only an overall factor, and the conditions (\ref{eq:conditions}) contain no parameter except $nd/\sqrt{n_i}$. Puddles therefore first connect across the sample at
\begin{equation}
n_c=C\,\frac{\sqrt{n_i}}{d},
\label{eq:nc}
\end{equation}
with $C$ a pure number.

A rough value follows from clipping the linear field at its own threshold, that is, taking $\max(g,0)$. Its mean is
\begin{equation}
\int_0^\infty\frac{g\,e^{-g^2/2\sigma_n^2}}{\sqrt{2\pi}\,\sigma_n}dg
=\frac{\sigma_n}{\sqrt{2\pi}}=\frac{1}{4\pi}\frac{\sqrt{n_i}}{d},
\end{equation}
so $C\approx0.080$. Clipping does not let the remaining electrons settle into equilibrium, so this is an estimate.

\textbf{Q.} And the full solution?

\textbf{A.} I minimised the energy numerically for 40 sets of random point dopants, with 25 dopants per $d^2$, in periodic squares of side $32d$. The mean crossing density gives $C=0.091\pm0.004$, where the error is the statistical standard error. Puddles then cover about 43\% of the area. The constraint has removed the symmetry between wet and dry regions, so one half is not required.

Several tests bear on this value. Allowing negative density in the same samples moves the threshold to $-0.001\pm0.005$ in the same units, consistent with zero. With a quarter of the dopants at the same $d$, $n_c$ falls by a factor $1.87\pm0.11$; equation~(\ref{eq:nc}) predicts 2. A box of side $20d$ gives $C=0.096\pm0.006$, and one of side $64d$ gives $0.094\pm0.002$, taken where half the crossings occur. These errors are statistical only; published estimates for this model are somewhat higher, roughly 0.11 to 0.12. A finer grid changes the mean threshold of eight samples by 0.4\%. For the stripe with $A=0.3$ and $\nu=0.1$, the solver gives a filled fraction 0.391, against 0.392 from the formula.

\section{Numbers for a GaAs channel}

\textbf{Q.} What does this mean for my channel?

\textbf{A.} Take $\kappa=12.9$, $m=0.067$ electron masses, $d=50$ nm and $n_i=1.0\times10^{12}$ cm$^{-2}$, rough typical values for a modulation-doped structure with a wide spacer. Then $q_{TF}d=9.8$, which supports the perfect-screening limit. The density scale is
\begin{equation}
\frac{\sqrt{n_i}}{d}=\frac{1.0\times10^{6}\ \mathrm{cm^{-1}}}{5.0\times10^{-6}\ \mathrm{cm}}
=2.0\times10^{11}\ \mathrm{cm^{-2}}.
\end{equation}
Multiplying by $1/\sqrt{8\pi}=0.20$ gives $\sigma_n=4.0\times10^{10}$ cm$^{-2}$. Multiplying by $C$ gives
\begin{equation}
n_c=0.091\times2.0\times10^{11}\ \mathrm{cm^{-2}}
\approx1.8\times10^{10}\ \mathrm{cm^{-2}},
\end{equation}
or $1.8\times10^{14}$ m$^{-2}$. At this density $n_c/D=0.65$ meV, while $kT=0.086$ meV at 1 K. The linear screening strength is still 99.9\% of its zero-temperature value.

The full solution shows where screening is lost. The table gives averages over 12 samples with the dopants and the box, of side $32d$, held fixed; the rms potential is taken over puddles and voids together. The potentials and barriers are rough values at every density, because they depend on the box size and vary between samples. The rms potential scatters between samples by about 0.4 meV at $4n_c$ and 1.3 meV at $2n_c$, and five samples in a box of side $64d$ give about 1.2 and 5.5 meV in place of 0.7 and 4.4.

\begin{center}
\begin{tabular}{cccc}
$n/n_c$ & puddle area & rms $U$ (meV) & barrier (meV)\\
4 & 0.96 & 0.7 & 0.0\\
2 & 0.72 & 4.4 & 0.0\\
1 & 0.44 & 10.0 & 0.2\\
0.5 & 0.24 & 15.8 & 8.4
\end{tabular}
\end{center}

The barrier is the lowest energy above $\mu$ at which a classical path crosses the sample. Its small mean value at $n_c$ reflects the spread of thresholds among finite samples. Linear Thomas--Fermi theory gives an rms potential of 1.3 meV at all these densities. The first entry in the table can lie below this because the classical model omits kinetic energy and so screens perfectly inside puddles; its potential at $4n_c$ comes only from rare voids. Adding the ideal-gas kinetic energy raises that entry to about 1.5 meV in the same box.

\textbf{Q.} Below $n_c$, should I see activated conduction with this barrier?

\textbf{A.} Perhaps not at 1 K. Model a saddle by an inverted parabola that falls by the barrier $E_b$ over a distance $d$. Then $\tfrac12m\omega^2d^2=E_b$, and at $n_c/2$
\begin{equation}
\hbar\omega=\frac{\hbar}{d}\sqrt{\frac{2E_b}{m}}\approx2.8\ \mathrm{meV}.
\end{equation}
Well below the top, transmission through a parabola varies as $e^{-2\pi(E_b-E)/\hbar\omega}$, whereas thermal occupation varies as $e^{-E/kT}$. The exponents balance at $kT=\hbar\omega/2\pi$, or about 5 K. At 1 K this rough estimate favours tunnelling, with exponent $2\pi\times8.4/2.8\approx19$. The width $d$ is an assumption: a saddle twice as wide would halve the crossover temperature and double the exponent. The conductance is strongly suppressed, but the classical threshold becomes a crossover. The calculation does not establish a quantum phase transition.

\section{How far to trust the number}

\textbf{Q.} Which omission matters most in a real device?

\textbf{A.} Probably the assumption that dopant charges are random. If electrons can hop among dopants during cooling, the charges avoid one another until they freeze at some temperature $T_f$. In a linear Debye estimate, which includes the entropy of the dopant charges but neglects screening by the channel, a mode costs free energy $\tfrac12|c_q|^2(kT_f/n_i+e^2/2\varepsilon q)$ per unit area. Equipartition then replaces the noise $n_i$ by
\begin{equation}
\frac{n_iq}{q+q_D},\qquad q_D=\frac{e^2n_i}{2\varepsilon kT_f}.
\end{equation}
For $T_f=100$ K, $q_Dd=41$, and $\sigma_n$ falls to 0.15 of its random value. If $n_c$ fell in proportion, it would be near $3\times10^9$ cm$^{-2}$. That is an indication only, since the noise spectrum also changes and $C$ need not carry over. Some high-mobility GaAs channels do conduct at a few $10^9$ cm$^{-2}$, as a rough figure. Correlated charge, wider spacers or the absence of dopants could each contribute, so I would not take $1.8\times10^{10}$ cm$^{-2}$ as a prediction for every such channel.

\textbf{Q.} And the gate and the electrons' quantum energy?

\textbf{A.} With 12 of the dopant sets held fixed, a metal gate 100 nm beyond the dopants lowers the mean threshold by about 5\%, a shift too small to be well resolved by so few samples. If the gate balances the dopant charge, the field between them is $en_i/\varepsilon=0.14$ MV/cm, below the rough breakdown field of GaAs, 0.4 MV/cm.

Adding the ideal-gas kinetic energy instead lowers $n_c$ by about 10\%, but exchange makes even the sign of that correction uncertain. Let $a$ be the effective Bohr radius, $r_s=1/(a\sqrt{\pi n})$, and $R$ the effective rydberg. The standard Hartree--Fock energy of an unpolarised uniform gas gives $\mu=R\,[2/r_s^2-4\sqrt2/(\pi r_s)]$. The first term varies as $n$ and the second as $\sqrt n$, so
\begin{equation}
D\frac{d\mu}{dn}=1-\frac{\sqrt2\,r_s}{\pi}.
\end{equation}
At $n_c$, $r_s=4.1$ and this is about $-0.8$. This suggests local corrections of order 10\%, but neither their exact size nor their sign is settled here. The classical result is a leading estimate when both $q_{TF}d$ and $n_cd^2$ are large. The second condition fails in this example: $n_cd^2=0.46$, less than one electron per area $d^2$, and the Fermi wavelength at $n_c$, about 185 nm, exceeds $d$. Treating the electrons as a smooth local density is then a rough approximation, and its error has not been calculated.

\textbf{Q.} Would a wider spacer help?

\textbf{A.} Within this model, yes. At fixed density of random dopants, doubling $d$ halves $n_c$. The rule needs many dopants per $d^2$. For charges a few nanometres from a silicon inversion layer that condition can fail. Individual charges then bind or scatter electrons separately, and equation~(\ref{eq:nc}) should not be used. The numerical output lists the remaining values.

\section*{Values computed for the example and the checks}
\begin{verbatim}
relative permittivity: 12.9; mass / electron mass: 0.067
dopant distance d: 50 nm; temperature: 1.0 K
dopant density n_i: 1.00e+12 cm^-2
dopants per d^2: 25.0
effective Bohr radius: 10.19 nm
Thomas-Fermi wavenumber: 0.196 nm^-1; times d: 9.81
density unit sqrt(n_i)/d: 2.000e+11 cm^-2
energy unit: 70.14 meV
rms density, reduced: formula 0.1995, dopants 0.1979
rms density: 3.989e+10 cm^-2
stripe test, mean 0.1, amplitude 0.3 (reduced)
stripe peak: formula 0.3464, solver 0.3464
stripe area: formula 0.392, solver 0.391
samples: 40; box side / d: 32; grid step / d: 0.50
threshold if negative density allowed: -0.0011 +- 0.0054
clipped estimate: 1/(4 pi) = 0.0796, sampled 0.0790
coefficient C: 0.0914 +- 0.0040 (standard error)
C / reduced rms density: 0.458
puddle area fraction at threshold: 0.433
C with a quarter of the dopants: 0.0979 +- 0.0041
n_c ratio for 4 times the dopants: 1.87 +- 0.11
C in box of side 20 d: 0.0959 +- 0.0055
C ratio, finer grid / main grid: 0.996
critical density n_c: 1.828e+10 cm^-2 = 1.828e+14 m^-2
standard error of n_c: 7.9e+08 cm^-2
n/n_c | density cm^-2 | puddle area | rms potential meV | barrier meV
4.0 | 7.31e+10 | 0.959 | 0.701 | 0.001
2.0 | 3.66e+10 | 0.720 | 4.389 | 0.002
1.0 | 1.83e+10 | 0.438 | 10.012 | 0.215
0.5 | 9.14e+09 | 0.239 | 15.809 | 8.404
rms potential, linear Thomas-Fermi: 1.301 meV
Fermi energy at n_c: 0.653 meV
thermal energy kT: 0.0862 meV
linear screening at n_c / its T=0 value: 0.99949
n_c ratio with gate 100 nm past dopants: 0.947
n_c ratio with kinetic energy: 0.902
interaction parameter r_s at n_c: 4.10
inverse compressibility factor with exchange: -0.84
saddle quantum at n_c/2, rough: 2.77 meV
tunnelling-to-thermal crossover, rough: 5.11 K
field between dopants and gate: 0.140 MV/cm
dopant charge freezing temperature: 100 K
Debye wavenumber of dopant charge times d: 40.7
rms density ratio with frozen correlations: 0.154
\end{verbatim}
